# Escape of a Geminate Pair from Its Own Coulomb Well

**Q.** A vacuum-ultraviolet photon from a plasma is absorbed in a low-k film and leaves an electron and a hole a few nanometres apart. Why should I not count two free charges per photon?

**A.** Because the two attract each other. In a medium of relative permittivity $\varepsilon$ their energy, in atomic units, is $-1/(\varepsilon r)$ at separation $r$. Divide by the thermal energy $kT$:

$$u(r)=-\frac{r_c}{r},\qquad r_c=\frac{1}{\varepsilon kT}.$$

The length $r_c$ is the separation at which the attraction equals $kT$. Take rough values for a dense SiCOH film, $\varepsilon=2.8$ and $T=300$ K, so that $kT=0.02585$ eV. Then $r_c=19.9$ nm, or 199 angstrom. A pair that starts at $r_0=5$ nm sits in a well of depth $r_c/r_0=3.98$ in units of $kT$. It may escape, but thermal motion has to carry it out.

**Q.** Both particles move. What equation do you use for their separation?

**A.** I assume that each carrier loses memory of its velocity over distances short compared with those on which $u$ changes. Its drift velocity is then its diffusion constant times force over $kT$, which is the Einstein relation. Let $\mathbf r=\mathbf r_e-\mathbf r_h$. The electron drifts at $-D_e\nabla u$. The force on the hole is opposite, so the hole drifts at $+D_h\nabla u$. Subtracting,

$$\dot{\mathbf r}_{\rm drift}=-(D_e+D_h)\nabla u .$$

The random displacements are independent, so their variances add, again giving $D=D_e+D_h$. The density $\rho$ of separations therefore obeys

$$\frac{\partial\rho}{\partial t}=D\,\nabla\cdot(\nabla\rho+\rho\nabla u).$$

As a check of sign, the flux vanishes for $\rho\propto e^{-u}$, the Boltzmann distribution. The medium is taken as isotropic and unbounded, and there are no other charges and no applied field.

**Q.** Must you solve this in time to learn who escapes?

**A.** No. Let $p(\mathbf r)$ be the probability that a pair now at $\mathbf r$ reaches a large separation $L$ before it touches a contact sphere of radius $R$, where every arrival is absorbed. Wait a short time $\tau$. The pair has moved by $\boldsymbol\delta$, and its prospects are those of its new position, so $p(\mathbf r)=\langle p(\mathbf r+\boldsymbol\delta)\rangle$. To first order in $\tau$,

$$\langle\boldsymbol\delta\rangle=-D\tau\nabla u,\qquad \langle\delta_i\delta_j\rangle=2D\tau\,\delta_{ij}.$$

Expanding $p$ to second order in the displacement gives

$$0=\langle\boldsymbol\delta\rangle\cdot\nabla p+\tfrac12\sum_{ij}\langle\delta_i\delta_j\rangle\partial_i\partial_jp
=D\tau\,(\nabla^2p-\nabla u\cdot\nabla p).$$

The factor $D\tau$ cancels: with an absorbing contact, mobility sets how long the outcome takes, not what it is. With $u'=r_c/r^2$ and spherical symmetry,

$$p''+\left(\frac2r-\frac{r_c}{r^2}\right)p'=0 .$$

**Q.** The sign in the exponent will decide everything. Show me the integration.

**A.** The integrating factor is the exponential of

$$\int\left(\frac2r-\frac{r_c}{r^2}\right)dr=2\ln r+\frac{r_c}{r},$$

namely $r^2e^{r_c/r}$. Hence $(r^2e^{r_c/r}p')'=0$, and with a constant $K$

$$p'=K\,\frac{e^{-r_c/r}}{r^2}.$$

Since $\frac{d}{dr}e^{-r_c/r}=\frac{r_c}{r^2}e^{-r_c/r}$, this integrates to

$$p=A+B\,e^{-r_c/r},\qquad B=K/r_c .$$

The boundary values are $p(R)=0$ and $p(L)=1$:

$$A+Be^{-r_c/R}=0,\qquad A+Be^{-r_c/L}=1 .$$

Subtracting gives $B=1/(e^{-r_c/L}-e^{-r_c/R})$, and the first condition gives $A=-Be^{-r_c/R}$. Therefore

$$P_L=\frac{e^{-r_c/r_0}-e^{-r_c/R}}{e^{-r_c/L}-e^{-r_c/R}} .$$

A pair that is never captured passes every finite $L$, so escape is the limit $L\to\infty$, where $e^{-r_c/L}\to1$:

$$P=\frac{e^{-r_c/r_0}-e^{-r_c/R}}{1-e^{-r_c/R}} .$$

**Q.** I had heard of a simpler law, $e^{-r_c/r_0}$, for a perfectly absorbing contact. Yours has a contact radius in it.

**A.** The simpler law is the limit $R\to0$, in which $e^{-r_c/R}$ vanishes. Perfect absorption alone does not give it. For finite $R$ the condition is

$$e^{-r_c/R}\ll e^{-r_c/r_0}.$$

In the film, with $R=0.5$ nm, the left side is $5.3\times10^{-18}$ and the right side is 0.0187. The contact radius is then irrelevant, and

$$P\simeq e^{-3.9786}=0.0187,$$

or about 1.9 escaped pairs per hundred. If capture could occur by tunnelling at 2 nm, represented by $R=2$ nm, $P$ would fall by 0.25% of its value.

The condition can fail. With the same $r_c$ but $R=8.0$ nm and $r_0=14$ nm, the full formula gives 0.173 and the point-contact law 0.241, which is 40% too high.

**Q.** You solved for a probability by a backward argument. Does the original equation for the density agree?

**A.** It was tested that way. Feed pairs steadily at $r_0$, one per unit time, solve the density equation for the steady state, and measure the flux leaving through an outer sphere at $2000\,r_c$. For $R=7.997$ nm (8.0 nm rounded to the radial grid) and $r_0=14$ nm the outgoing flux is 0.17283, against 0.17274 from the formula for $P$ at that radius. For $r_0=5$ nm and $R=1.0$ nm it is 0.01872, against 0.01871 for the point contact. The small excess is expected: when $e^{-r_c/R}$ is negligible, $P_L/P=e^{r_c/L}\simeq1+1/2000$ for this outer sphere.

**Q.** A target of vanishing size that captures 98% of the pairs still looks suspicious. Neutral particles would miss it.

**A.** They would. Take $r_c\to0$ at fixed $R$ and expand the exponentials to first order:

$$P\to\frac{(1-r_c/r_0)-(1-r_c/R)}{r_c/R}=1-\frac{R}{r_0}.$$

This tends to one as $R\to0$. With attraction, rewrite the result as

$$1-P=\frac{1-e^{-r_c/r_0}}{1-e^{-r_c/R}}.$$

For a distant start, $r_0\gg r_c$, the numerator is $r_c/r_0$. Comparison with the neutral capture probability $R/r_0$ shows an effective target radius

$$R_{\rm eff}=\frac{r_c}{1-e^{-r_c/R}},$$

which tends to $r_c$ for a small contact. The target is the well, not the contact.

**Q.** Then $e^{-r_c/r_0}$ is simply the Boltzmann factor for climbing out. Could you not have written it down at once?

**A.** The equality is special to this potential. For a general central $u(r)$ the same integration gives $p'\propto e^{u}/r^2$. Take $u(\infty)=0$ and an attraction strong enough near the origin that $e^ur^{-2}$ can be integrated there. (In a well of finite depth it cannot, and a vanishing contact captures nothing.) The limit of a vanishing contact is then

$$P=\frac{\int_0^{r_0}e^{u}r^{-2}\,dr}{\int_0^{\infty}e^{u}r^{-2}\,dr}.$$

The integrand is proportional to the derivative of $e^u$ when $u'\propto1/r^2$, which is the Coulomb case in three dimensions. Then the integral up to $r_0$ is proportional to $e^{u(r_0)}$. For another force law the factor $r^{-2}$, which comes from the growing area of spheres, does not combine with $e^u$ in this way.

**Q.** Suppose the contact is poor, and a pair can touch many times before it recombines. Surely escape becomes much more likely.

**A.** It can, but the well gives the pair many more chances. Let the inward flux density at contact be $\kappa\rho(R)$, with $\kappa$ a reaction speed, so

$$D(\rho'+\rho u')=\kappa\rho\quad\text{at }r=R .$$

To find the condition on $p$, note that $\int p\rho\,dV$ is the probability of eventual escape of the pairs still present. Reaction removes pairs that have no future escape, and waiting alone cannot change the final outcome, so this integral is constant in time. Insert the density equation and integrate by parts twice. The volume term vanishes by the equation for $p$. The outward normal of the region points towards the origin at $R$, so the contact terms are

$$4\pi R^2\left[-pD(\rho'+\rho u')+D\rho p'\right]
=4\pi R^2\rho\,[Dp'-\kappa p]=0 .$$

Therefore $p'(R)=k\,p(R)$, with $k=\kappa/D$, an inverse length.

Write the solution that tends to one at infinity as

$$p=1-c\left(1-e^{-r_c/r}\right),\qquad p'=c\,\frac{r_c}{r^2}e^{-r_c/r}.$$

With $w=e^{-r_c/R}$ and $s=r_c/R^2$, the contact condition is $c\,sw=k[1-c(1-w)]$. Collecting $c$,

$$c=\frac{k}{k(1-w)+sw}.$$

For $k\to\infty$ this is $1/(1-w)$, and the absorbing result returns. For $k\to0$, $c\to0$ and every pair escapes.

**Q.** How reactive is reactive enough?

**A.** Let $P_0=e^{-r_c/r_0}$. For a contact so deep that $w\ll P_0$, set $q=sw/k$. Then $c\simeq1/(1+q)$ and

$$P\simeq1-\frac{1-P_0}{1+q}=\frac{P_0+q}{1+q}.$$

So the requirement is $q\ll P_0$, which is stricter than $q\ll1$. In the film $sw=4.2\times10^{-16}$ nm$^{-1}$, and dividing by 0.0187 gives

$$k\gg2.2\times10^{-14}\ \text{nm}^{-1}.$$

For this contact radius, even a very weakly reactive contact captures like an absorbing one in the model. The threshold depends steeply on $R$: at $R=2$ nm the same estimate, $sw/P_0$, is 0.013 nm$^{-1}$. The tiny value at 0.5 nm also relies on pairs gathering in a layer of thickness about $R^2/r_c=0.013$ nm at the contact, thinner than an atom, so it should not be read as a property of a real film. The price of weak reactivity is time: a pair may stay bound for long before it recombines, and $P$ says nothing about that delay.

The formula was tested where reactivity matters, with $R=8.0$ nm, $r_0=14$ nm and $k=0.05$ nm$^{-1}$. It gives 0.4710, and the steady flux, with the outer sphere again at $2000\,r_c$, is 0.4712. The absorbing contact gave 0.173.

**Q.** A plasma charges the film. How long does your zero field survive?

**A.** Consider a weak uniform field, a point contact, and starts spread evenly over all directions. The field pushes the two carriers in opposite directions, so the relative coordinate feels the force $F$ with the same $D$. Put $z$ along that force and $f=F/kT$:

$$\nabla^2p-\frac{r_c}{r^2}\,\partial_rp+f\,\partial_zp=0,\qquad fr_c\ll1,\quad fr_0\ll1 .$$

Far out, at $r\gg r_c$, the Coulomb drift can be dropped at leading order. Set $p=1-q$ and $q=e^{-fz/2}g$. Then

$$\nabla^2q=e^{-fz/2}\left(\nabla^2g-f\partial_zg+\tfrac{f^2}{4}g\right),\qquad
f\partial_zq=e^{-fz/2}\left(f\partial_zg-\tfrac{f^2}{2}g\right).$$

Their sum is zero, so $\nabla^2g=f^2g/4$, whose decaying spherical solution is $g=Ce^{-fr/2}/r$. In the overlap $r_c\ll r\ll1/f$ this must join the zero-field form $p\simeq1-r_c/r$, hence $C=r_c$. Expanding the exponent there,

$$p\simeq1-\frac{r_c}{r}e^{-f(r+z)/2}
\simeq1-\frac{r_c}{r}+\frac{fr_c}{2}\left(1+\frac zr\right).$$

The average over directions removes $z/r$ and leaves an added constant $fr_c/2$.

**Q.** That is the far region. The pair starts deep inside.

**A.** Inside, write $p=e^{-r_c/r}+fp_1$. At first order the field acts on $e^{-r_c/r}$ and produces a term proportional to $z/r$, whose average over directions is zero. The averaged $p_1$ therefore obeys the zero-field radial equation, with solution $A_1+B_1e^{-r_c/r}$. Absorption at the origin requires $A_1=0$, and joining to the far region requires $B_1=r_c/2$. Thus

$$P(F)=e^{-r_c/r_0}\left(1+\frac{fr_c}{2}+\dots\right).$$

The gain has no $r_0$ in it at this order. A numerical solution of the full equation for $r_0=5$ nm, with an absorbing radius of 1 nm, gives a gain of 0.050 at $fr_c=0.10$, which agrees with the formula's 0.0500 to the two figures the grid resolves.

**Q.** Put in a field that a process engineer would worry about.

**A.** An electric field $E$ exerts a force of size $F=eE$. Take $E=0.1$ MV/cm, which is 0.01 V/nm, so that $F=0.01$ eV/nm. Then

$$fr_c=\frac{0.01\times19.893}{0.02585}=7.7 ,$$

so the expansion is outside its range. The numerical solution gives $P=0.127$, which is 6.8 times the zero-field value; the first-order factor would have been 4.8.

To first order, $P$ exceeds its zero-field value by 10% when $fr_c/2=0.1$, that is, at

$$E=\frac{0.2\times0.02585}{19.893}\ \text{V/nm}=2.6\ \text{kV/cm}.$$

A charge sheet with all its field on one side needs $\sigma=\varepsilon\varepsilon_0E=6.4\times10^{-4}$ µC/cm² to produce this. Suppose that each photon makes one pair, that one carrier of every escaped pair leaves the film, and that the other stays in the sheet. The dose is then

$$\frac{\sigma}{eP_0}=2.1\times10^{11}\ \text{photons/cm}^2 .$$

For photons that make at most one pair each, these assumptions favour charging by escaped pairs. For the stated $P_0$, and apart from the 10% rise in $P$ itself, the figure is a lower bound on the dose at which that route alone spoils the zero-field law. Electrons that the light ejects directly from the film, or charge delivered by the plasma, can spoil it sooner. The figure is not a forecast for a given reactor.

**Q.** Your answer also hangs on $r_0=5$ nm. How badly?

**A.** From $\ln P=-r_c/r_0$,

$$\frac{d\ln P}{d\ln r_0}=\frac{r_c}{r_0}=3.98 ,$$

so an error of 1% in $r_0$ changes $P$ by about 4%. A spread matters too. If the starting distances have density proportional to $r^2e^{-r^2/a^2}$, with $a$ chosen to keep the mean at 5 nm, the average escape probability is 0.029, larger by a factor 1.57. The reason lies in the curvature,

$$\frac{d^2}{dr^2}e^{-r_c/r}=e^{-r_c/r}\,\frac{r_c}{r^4}\,(r_c-2r),$$

which is positive for $r<r_c/2=9.9$ nm. In that range the gain from a longer start outweighs the loss from an equally shorter one.

**Q.** And temperature? Films are not processed only at 300 K.

**A.** With $\varepsilon$ and $r_0$ held fixed, $r_c$ falls as $1/T$. At 400 K it is 14.9 nm and $P=0.051$; at 673 K it is 8.9 nm and $P=0.17$. A real change of temperature may also alter the starting distance, which this comparison leaves out.

**Q.** Is classical diffusion even credible for an electron over 5 nm?

**A.** Not for a nearly free electron. Its thermal wavelength at 300 K, $h/\sqrt{2\pi m_ekT}$ in SI units, is 4.3 nm, comparable with $r_0$. On the other side, take a rough mobility of 1 cm²/Vs. The Einstein relation gives a diffusion constant of 0.026 cm²/s, and three times this divided by the free-electron mean thermal speed is a mean free path of 0.07 nm. That is shorter than the distance between atoms, so a picture of free flight between collisions is inconsistent. The model is better read as one of localized carriers that hop. With 1 nm hops this mobility would need about $1.6\times10^{13}$ hops per second, comparable with atomic vibration frequencies, so it lies at the upper end for hopping; a lower mobility lengthens the times but leaves $P$ for an absorbing contact unchanged.

**Q.** Then space is not continuous for them.

**A.** I can size that for one choice of hop rates. Put the relative coordinate on a cubic lattice of spacing 1 nm, with capture at the origin and hop rates proportional to $e^{-\Delta u/2}$, where $\Delta u$ is the change of $u$ in the hop. Forward and backward rates then have the Boltzmann ratio. With the outer faces of the lattice held at continuum values 20 nm from the origin, the escape probability averaged over the sites at 5 nm is 0.0178, about 5% below the continuum value. With the faces at 12 nm, 1 nm hops give 0.0179 and 0.5 nm hops give 0.0185, so shorter hops approach the continuum's 0.0187. The shift at a given hop length belongs to these rates. If every downhill hop has the same rate and an uphill hop carries the whole factor $e^{-\Delta u}$, 1 nm hops give about 0.028, some 50% above the continuum value (0.0277 with the faces at 20 nm, 0.0282 at 30 nm), and 0.5 nm hops with the faces at 12 nm still give 0.022. At this hop length the form of the rates therefore matters far more than the 5% above suggests. Random site energies are not included.

**Q.** So what would you tell someone with a real film on a wafer?

**A.** A permittivity near 2.8 is typical of dense SiCOH. The starting distance, contact radius and mobility are rough model choices, and the starting distance carries the most weight among them. A plasma can also break the assumption of zero field: 0.1 MV/cm raises the model's escape probability from 0.019 to 0.13. The choice of permittivity matters too. With a rough electronic value of 2.0, $r_c=27.9$ nm and $P=0.0038$, lower by a factor of about five. That value would apply only if the surrounding atoms could not follow the separation. At the rough mobility used above, diffusion over 5 nm takes about $r_0^2/(6D)=1.6$ ps, longer than typical periods of atomic vibration, so this is a limiting case and not the expected one. Finite thickness also counts. If reaching a collecting sphere at 100 nm is called escape, $P_L=0.023$, or 22% more than $P$, because some of those pairs would later have returned. A planar electrode would need its own calculation. Finally, an escaped carrier is not yet damage: how much charge stays depends on traps and contacts, which are absent here. The value 0.019 is a zero-field reference for one assumed starting distance, and the shifts around it, including up to about 50% from the form of the hop rates, are those given above.

## Values computed for the example and the checks

```
relative permittivity, static: 2.8
temperature: 300 K
thermal energy kT: 0.02585 eV
initial separation r0: 5.0 nm
contact radius R: 0.5 nm
Coulomb radius rc: 19.893 nm = 198.93 angstrom
ratio rc/r0: 3.9786
escape probability, R -> 0: 0.01871
escape probability, R = 0.5 nm: 0.01871
contact term exp(-rc/R): 5.26e-18
forward-flux check, R = 0.999 nm: 0.01872
large-contact test, r0 = 14 nm, R = 7.997 nm:
  flux 0.17283, finite-R formula 0.17274
  point-contact formula 0.24149
same pair, reactive contact k = 0.05 1/nm:
  flux 0.47120, formula 0.47103
reactivity scale (rc/R^2)exp(-rc/R): 4.19e-16 1/nm
first-order field test, f*rc = 0.10:
  computed gain 0.05021, formula 0.05000
charging field: 0.10 MV/cm, f*rc = 7.695
  escape probability in this field: 0.12727
  ratio to zero-field value: 6.802
  first-order ratio: 4.847
field for 10% first-order gain: 2.599 kV/cm
  sheet charge giving it: 6.44e-04 uC/cm2
  bounding photon dose: 2.15e+11 photons/cm2
electronic permittivity: 2.0
  rc 27.850 nm, escape 0.00381
spread of starts, same mean r0: escape 0.02941
  ratio to single-r0 value: 1.571
at 400 K: rc 14.920 nm, escape 0.05059
at 673 K: rc 8.868 nm, escape 0.16973
capture radius 2.0 nm: escape 0.01866
  relative change: -0.251 %
collecting sphere 100 nm: probability 0.02283
  relative change: 22.01 %
hop length 1.0 nm: lattice escape 0.01781
  relative change: -4.84 %
lattice with outer faces at 12 nm:
  1.0 nm hops 0.01786, 0.5 nm hops 0.01849
mobility: 1.0 cm2/Vs
diffusion constant: 0.02585 cm2/s
free-electron mean free path: 0.0721 nm
free-electron thermal wavelength: 4.303 nm
```
